# Force noise and the best displacement for a frozen-phonon frequency: a program that tests the result

```python
# Result under test: a frozen-phonon frequency from forces at +u and -u has the
# worst-case relative error, to leading order,  E(u) = dF/(2 k u) + |b| u^2/(2 k),
# least at u* = (dF/(2|b|))^(1/3), where E* = 3 dF/(4 k u*).
# Symbols: u displacement (Angstrom), true force F = -k u - c u^2 - b u^3 - ...,
# dF bound on the error of each computed force (eV/Angstrom).
# The model is an atom between two Morse springs (depth D, range parameters a1, a2).
# Reference values use the full Morse force and the exact square root.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar

DEPTH = 1.0        # eV
MASS_U = 20.0      # atomic mass units
NOISE = 1.0e-3     # eV/Angstrom


def close(value, reference, rel):
    return abs(value - reference) <= rel * abs(reference)


def make_site(a1, a2):
    """Full force function and Taylor coefficients k, c, b by differentiation."""
    x = sp.symbols("x", real=True)
    r1, r2, depth = sp.Rational(str(a1)), sp.Rational(str(a2)), sp.Integer(1)
    energy = depth * ((1 - sp.exp(-r1 * x))**2 + (1 - sp.exp(r2 * x))**2)
    force = sp.lambdify(x, -DEPTH * sp.diff(energy, x), "numpy")
    d2, d3, d4 = [DEPTH * float(sp.diff(energy, x, n).subs(x, 0))
                  for n in (2, 3, 4)]
    return force, d2, d3 / 2, d4 / 6


def k_pair(force, u, e_plus=0.0, e_minus=0.0):
    return -((force(u) + e_plus) - (force(-u) + e_minus)) / (2 * u)


def k_single(force, u, e_plus=0.0):
    return -(force(u) + e_plus) / u


def worst_pair(force, k, u, dF):
    return max(abs(np.sqrt(k_pair(force, u, p, m) / k) - 1)
               for p, m in itertools.product((-dF, dF), repeat=2))


def worst_single(force, k, u, dF):
    return max(abs(np.sqrt(k_single(force, u, p) / k) - 1) for p in (-dF, dF))


def best_amplitude(error_function):
    res = minimize_scalar(error_function, bounds=(0.002, 0.1), method="bounded",
                          options={"xatol": 1e-9})
    return res.x, res.fun


# Symmetric site: expansion coefficients against direct differentiation
a = 1.5
force, k_num, c_num, b_num = make_site(a, a)
k = 4 * DEPTH * a**2
b = 14 / 3 * DEPTH * a**4
assert close(k, k_num, 1e-10) and close(b, b_num, 1e-10) and abs(c_num) < 1e-10

omega = np.sqrt(k * const.e / const.angstrom**2 / (MASS_U * const.atomic_mass))
freq_thz = omega / (2 * np.pi) / 1e12
freq_cm = freq_thz * 1e12 / (100 * const.c)
print("SYMMETRIC SITE")
print(f"Morse depth D = {DEPTH:.1f} eV, a = {a:.1f} 1/Angstrom, mass = {MASS_U:.0f} u")
print(f"force noise dF = {1e3*NOISE:.1f} meV/Angstrom")
print(f"k = {k:.3f} eV/Angstrom^2")
print(f"b = {b:.3f} eV/Angstrom^4")
print(f"harmonic frequency = {freq_thz:.3f} THz = {freq_cm:.1f} cm^-1")

# Each error part alone, then the sum against the full worst case
print("u (Angstrom), noise %, anharmonic %, sum %, full worst case %")
for u in (0.005, 0.01, 0.02, 0.03, 0.05, 0.10):
    noise_part = NOISE / (2 * k * u)
    anh_part = b * u**2 / (2 * k)
    high = np.sqrt(k_pair(force, u, -NOISE, NOISE) / k)
    low = np.sqrt(k_pair(force, u, NOISE, -NOISE) / k)
    full = worst_pair(force, k, u, NOISE)
    assert close(noise_part, (high - low) / 2, 0.02)
    # in this range neglected orders are below two percent of the noise part
    # and below one percent of the anharmonic part and of the sum
    assert close(anh_part, np.sqrt(k_pair(force, u) / k) - 1, 0.01)
    assert close(noise_part + anh_part, full, 0.01)
    print(f"  {u:.3f}  {100*noise_part:.4f}  {100*anh_part:.4f}"
          f"  {100*(noise_part+anh_part):.4f}  {100*full:.4f}")

# Optimum: formula against numerical minimization of the full worst case
u_opt = (NOISE / (2 * b))**(1 / 3)
e_opt = 3 * NOISE / (4 * k * u_opt)
u_ref, e_ref = best_amplitude(lambda u: worst_pair(force, k, u, NOISE))
assert close(u_opt, u_ref, 0.005) and close(e_opt, e_ref, 0.005)
print(f"optimal u: formula {u_opt:.5f}, numerical {u_ref:.5f} Angstrom")
print(f"least error: formula {100*e_opt:.4f} %, numerical {100*e_ref:.4f} %")
print(f"noise part at optimum = {100*NOISE/(2*k*u_opt):.4f} %")
print(f"anharmonic part at optimum = {100*b*u_opt**2/(2*k):.4f} %")
print(f"least error in frequency = {e_opt*freq_thz:.4f} THz"
      f" = {e_opt*freq_cm:.2f} cm^-1")
print(f"restoring force at optimum = {1e3*abs(force(u_opt)):.1f} meV/Angstrom")

# Flatness of the minimum
ratio_double = worst_pair(force, k, 2 * u_ref, NOISE) / e_ref
ratio_half = worst_pair(force, k, u_ref / 2, NOISE) / e_ref
assert close(ratio_double, 5 / 3, 0.01) and close(ratio_half, 17 / 12, 0.01)
print(f"error ratio at twice the optimal u = {ratio_double:.3f}")
print(f"error ratio at half the optimal u = {ratio_half:.3f}")

# Tenfold smaller noise
u_low, e_low = best_amplitude(lambda u: worst_pair(force, k, u, NOISE / 10))
assert close(u_ref / u_low, 10**(1 / 3), 0.005)
assert close(e_ref / e_low, 10**(2 / 3), 0.005)
print(f"noise {1e2*NOISE:.1f} meV/Angstrom: optimal u = {u_low:.5f} Angstrom,"
      f" error = {100*e_low:.4f} %")
print(f"reduction factors: u {u_ref/u_low:.3f}, error {e_ref/e_low:.3f}")

# Independent random errors with standard deviation equal to NOISE
rng = np.random.default_rng(7)
draw_p, draw_m = rng.normal(0, NOISE, (2, 200000))


def rms_error(u):
    return np.sqrt(np.mean((np.sqrt(k_pair(force, u, draw_p, draw_m) / k) - 1)**2))


u_rms, e_rms = best_amplitude(rms_error)
e_rms_formula = np.sqrt(3) * NOISE / (4 * k * u_opt)
# sampling error of 200000 draws is a few tenths of a percent
assert close(u_rms, u_opt, 0.01) and close(e_rms, e_rms_formula, 0.01)
print(f"random noise, sampled: optimal u = {u_rms:.4f} Angstrom,"
      f" rms error = {100*e_rms:.3f} %")
print(f"random noise, formula: rms error = {100*e_rms_formula:.3f} %")

# Constant and proportional force errors
u_small, eps = 0.01, 0.01
shift_pair = np.sqrt(k_pair(force, u_small, NOISE, NOISE)
                     / k_pair(force, u_small)) - 1
shift_single = np.sqrt(k_single(force, u_small, NOISE)
                       / k_single(force, u_small)) - 1
assert abs(shift_pair) < 1e-10
assert close(abs(shift_single), NOISE / (2 * k * u_small), 0.01)
print(f"constant offset dF at u = {u_small:.2f} Angstrom: pair"
      f" {100*abs(shift_pair):.4f} %, single {100*shift_single:.4f} %")
for u in (0.01, 0.05):
    scaled = np.sqrt(k_pair(lambda y: (1 + eps) * force(y), u)
                     / k_pair(force, u)) - 1
    assert close(scaled, eps / 2, 0.01)
    print(f"forces scaled by {1+eps:.2f}, u = {u:.2f} Angstrom:"
          f" shift {100*scaled:.4f} %")

# Quartic coefficient from two large amplitudes
u_big = 0.05
b_est = (k_pair(force, 2 * u_big) - k_pair(force, u_big)) / (3 * u_big**2)
b_extremes = [(k_pair(force, 2 * u_big, p2, m2) - k_pair(force, u_big, p1, m1))
              / (3 * u_big**2)
              for p1, m1, p2, m2 in itertools.product((-NOISE, NOISE), repeat=4)]
b_spread = max(abs(value - b_est) for value in b_extremes)
assert close(b_est, b, 0.01) and close(b_spread, NOISE / (2 * u_big**3), 1e-6)
u_range = [(NOISE / (2 * value))**(1 / 3)
           for value in (max(b_extremes), min(b_extremes))]
print(f"b from u = {u_big:.2f} and {2*u_big:.2f} Angstrom: {b_est:.2f}"
      f" +/- {b_spread:.2f} eV/Angstrom^4")
print(f"resulting optimal u between {u_range[0]:.4f} and {u_range[1]:.4f} Angstrom")

# Site with unequal springs: the cubic energy term is present
a1, a2 = 1.5, 1.0
force2, k2_num, c2_num, b2_num = make_site(a1, a2)
k2 = 2 * DEPTH * (a1**2 + a2**2)
c2 = -3 * DEPTH * (a1**3 - a2**3)
b2 = 7 / 3 * DEPTH * (a1**4 + a2**4)
assert close(k2, k2_num, 1e-10) and close(c2, c2_num, 1e-10)
assert close(b2, b2_num, 1e-10)
u_one = np.sqrt(NOISE / abs(c2))
e_one = NOISE / (k2 * u_one)
u_two = (NOISE / (2 * b2))**(1 / 3)
e_two = 3 * NOISE / (4 * k2 * u_two)
u1_ref, e1_ref = best_amplitude(lambda u: worst_single(force2, k2, u, NOISE))
u2_ref, e2_ref = best_amplitude(lambda u: worst_pair(force2, k2, u, NOISE))
# the next term, of relative size b u/c, is a few percent for one displacement
assert close(u_one, u1_ref, 0.04) and close(e_one, e1_ref, 0.02)
assert close(u_two, u2_ref, 0.005) and close(e_two, e2_ref, 0.005)
print("UNEQUAL SPRINGS")
print(f"a1 = {a1:.1f}, a2 = {a2:.1f} 1/Angstrom; k = {k2:.3f} eV/Angstrom^2")
print(f"c = {c2:.3f} eV/Angstrom^3, b = {b2:.3f} eV/Angstrom^4")
print(f"single, formula: u = {u_one:.5f} Angstrom, error = {100*e_one:.3f} %")
print(f"single, numerical: u = {u1_ref:.5f} Angstrom, error = {100*e1_ref:.3f} %")
print(f"pair, formula: u = {u_two:.5f} Angstrom, error = {100*e_two:.3f} %")
print(f"pair, numerical: u = {u2_ref:.5f} Angstrom, error = {100*e2_ref:.3f} %")
print("tests ok")
```

Output:

```
SYMMETRIC SITE
Morse depth D = 1.0 eV, a = 1.5 1/Angstrom, mass = 20 u
force noise dF = 1.0 meV/Angstrom
k = 9.000 eV/Angstrom^2
b = 23.625 eV/Angstrom^4
harmonic frequency = 10.487 THz = 349.8 cm^-1
u (Angstrom), noise %, anharmonic %, sum %, full worst case %
  0.005  1.1111  0.0033  1.1144  1.1140
  0.010  0.5556  0.0131  0.5687  0.5671
  0.020  0.2778  0.0525  0.3303  0.3297
  0.030  0.1852  0.1181  0.3033  0.3029
  0.050  0.1111  0.3281  0.4392  0.4387
  0.100  0.0556  1.3125  1.3681  1.3653
optimal u: formula 0.02766, numerical 0.02765 Angstrom
least error: formula 0.3013 %, numerical 0.3009 %
noise part at optimum = 0.2008 %
anharmonic part at optimum = 0.1004 %
least error in frequency = 0.0316 THz = 1.05 cm^-1
restoring force at optimum = 249.4 meV/Angstrom
error ratio at twice the optimal u = 1.666
error ratio at half the optimal u = 1.416
noise 0.1 meV/Angstrom: optimal u = 0.01284 Angstrom, error = 0.0649 %
reduction factors: u 2.154, error 4.637
random noise, sampled: optimal u = 0.0277 Angstrom, rms error = 0.174 %
random noise, formula: rms error = 0.174 %
constant offset dF at u = 0.01 Angstrom: pair 0.0000 %, single -0.5570 %
forces scaled by 1.01, u = 0.01 Angstrom: shift 0.4988 %
forces scaled by 1.01, u = 0.05 Angstrom: shift 0.4988 %
b from u = 0.05 and 0.10 Angstrom: 23.77 +/- 4.00 eV/Angstrom^4
resulting optimal u between 0.0262 and 0.0294 Angstrom
UNEQUAL SPRINGS
a1 = 1.5, a2 = 1.0 1/Angstrom; k = 6.500 eV/Angstrom^2
c = -7.125 eV/Angstrom^3, b = 14.146 eV/Angstrom^4
single, formula: u = 0.01185 Angstrom, error = 1.299 %
single, numerical: u = 0.01214 Angstrom, error = 1.291 %
pair, formula: u = 0.03282 Angstrom, error = 0.352 %
pair, numerical: u = 0.03281 Angstrom, error = 0.351 %
tests ok
```
